**Third-order tunnelling through a surface spin: thermal logarithms and bias asymmetry**

The program evaluates the conductance of a spin with levels $E_i$, dimensionless surface exchange $j$, potential-to-exchange tunnelling ratio $u$ and half band width $W$, to first order in $j$ beyond the golden rule. It asserts that the underlying perturbation expression, with sums over discrete orbitals in place of the logarithms, reproduces the response to first order in the surface scattering of an exactly diagonalized cluster of three surface orbitals and a spin 3/2, within a relative tolerance of $10^{-5}$. Further assertions compare the thermal logarithm with principal-value quadrature, its tip-broadened form with direct convolution, and the conductance with separately built forward and backward rates at three biases. The program also asserts the rounded second-order steps, the even and odd parts in bias, the degenerate-spin limit, and the logarithmic coefficients for $S=3/2$ and $S=5/2$ with anisotropy $DS_z^2$. For $S=3/2$, $D=2$ meV, $W=200$ meV, $j=0.01$, $u=1$ and $T=2$ K, the output gives a conductance of $3.948\,G_0$ at zero bias, where $G_0$ is the conductance unit set by the tunnelling strength. At the steps it gives $4.373\,G_0$ for $+4$ mV and $4.587\,G_0$ for $-4$ mV, the difference coming from potential–exchange interference.

## Check in Python

```python
# Result under test: tunnelling conductance through a surface spin to third order.
#   dI/dV / G0 = integral A(e) [-f'(e - eV)] de
#   A(e) = sum_if [p_i (1 - f(e-d)) + p_f f(e-d)] w_if(e),   d = E_f - E_i
#   w_if = u^2 delta_if + |S_if|^2
#        + 2 j sum_m R_ifm [g(e - E_m + E_i) + g(e + E_m - E_f)]
#        + 2 j u delta_if sum_m |S_mi|^2 [g(e + E_m - E_i) - g(e - E_m + E_i)]
#   R_ifm = -i S_if . (S_fm x S_mi)
#   g(E) = ln(W/(2 pi kT)) - Re digamma(1/2 + i E/(2 pi kT))
# Symbols: tunnelling vertex T0 (u + sigma.S); surface scattering J (v + sigma.S);
#   j = J * surface density of states per spin; W = half band width;
#   E_i, p_i = spin levels and thermal populations; f = Fermi function;
#   G0 = (4 pi e^2/hbar) T0^2 rho_tip rho_surface. Energies in meV in the example.
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import digamma, expit

KB = const.k / const.e * 1e3  # meV per kelvin
PAULI = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]], complex)
LEVI = np.zeros((3, 3, 3))
for a, b, c in [(0, 1, 2), (1, 2, 0), (2, 0, 1)]:
    LEVI[a, b, c], LEVI[a, c, b] = 1, -1


def fermi(x, kT):
    return expit(-x / kT)


def spin_matrices(s):
    m = s - np.arange(int(round(2 * s)) + 1)
    up = np.diag(np.sqrt(s * (s + 1) - m[1:] * (m[1:] + 1)), 1)
    return np.array([(up + up.T) / 2, (up - up.T) / 2j, np.diag(m)], complex)


def spin_levels(s, aniso, field=(0.0, 0.0, 0.0)):
    S = spin_matrices(s)
    H = aniso * S[2] @ S[2] + sum(h * op for h, op in zip(field, S))
    E, U = np.linalg.eigh(H)
    return E - E[0], np.array([U.conj().T @ op @ U for op in S])


def triple_product(S):
    return -1j * np.einsum('abc,aif,bfm,cmi->ifm', LEVI, S, S, S)


def populations(E, kT):
    p = np.exp(-(E - E.min()) / kT)
    return p / p.sum()


def g_log(E, kT, W):
    z = 0.5 + 1j * np.asarray(E, float) / (2 * np.pi * kT)
    return np.log(W / (2 * np.pi * kT)) - digamma(z).real


def g_tip(x, kT, W):
    """Logarithm after the additional thermal broadening by the tip."""
    z = mp.mpc(0, x / (2 * np.pi * kT))
    part = mp.psi(0, 1 + z) + z * mp.psi(1, 1 + z)
    return float(np.log(W / (2 * np.pi * kT)) + 1 - mp.re(part))


def spectral(e, levels, kT, W, j, u):
    """Rows: second order, third-order exchange, third-order interference."""
    E, S = levels
    e = np.asarray(e, float)
    p, R = populations(E, kT), triple_product(S).real
    strength = np.sum(abs(S) ** 2, axis=0)
    out = np.zeros((3,) + e.shape)
    for i in range(len(E)):
        for f in range(len(E)):
            n = fermi(e - E[f] + E[i], kT)
            weight = p[i] * (1 - n) + p[f] * n
            out[0] += weight * (strength[i, f] + u**2 * (i == f))
            for m in range(len(E)):
                if abs(R[i, f, m]) > 1e-13:
                    logs = g_log(e - E[m] + E[i], kT, W) + g_log(e + E[m] - E[f], kT, W)
                    out[1] += weight * 2 * j * R[i, f, m] * logs
                if i == f and strength[m, i] > 1e-13:
                    logs = g_log(e + E[m] - E[i], kT, W) - g_log(e - E[m] + E[i], kT, W)
                    out[2] += weight * 2 * j * u * strength[m, i] * logs
    return out


def tip_average(func, eV, kT):
    x = np.linspace(-40, 40, 1601)
    return np.sum(func(eV + kT * x) * expit(x) * expit(-x), axis=-1) * (x[1] - x[0])


def conductance(eV, levels, kT, W, j, u):
    return tip_average(lambda e: spectral(e, levels, kT, W, j, u), eV, kT)


# ---- Test: exact diagonalization of three surface orbitals plus a spin 3/2 ----
def cluster_test():
    orb, kT, u, v, z = np.array([-1.3, 0.2, 1.5]), 0.6, 0.7, 0.3, 0.3 + 0.7j
    aniso, field = 0.25, (0.11, 0.0, 0.07)
    Sm = spin_matrices(1.5)
    one = np.eye(4)
    lower, parity = np.array([[0, 1], [0, 0]]), np.diag([1, -1])
    ann = []
    for mode in range(6):
        op = np.eye(1)
        for site in range(6):
            op = np.kron(op, parity if site < mode else lower if site == mode else np.eye(2))
        ann.append(op)

    def vertex(pot, s1, s2):
        return pot * (s1 == s2) * one + np.einsum('a,aij->ij', PAULI[:, s1, s2], Sm)

    Hspin = aniso * Sm[2] @ Sm[2] + sum(h * op for h, op in zip(field, Sm))
    H0 = np.kron(np.eye(64), Hspin)
    V = np.zeros((256, 256), complex)
    inject = [np.zeros((256, 256), complex) for _ in range(2)]
    for k in range(3):
        for s1 in range(2):
            create = ann[2 * k + s1].T
            H0 = H0 + orb[k] * np.kron(create @ ann[2 * k + s1], one)
            for s2 in range(2):
                inject[s2] += np.kron(create, vertex(u, s1, s2))
                for q in range(3):
                    if q != k:
                        V += np.kron(create @ ann[2 * q + s2], vertex(v, s1, s2))

    def resolvent(J):
        En, U = np.linalg.eigh(H0 + J * V)
        p = populations(En, kT)
        kernel = (p[:, None] + p[None, :]) / (z - En[:, None] + En[None, :])
        return sum(np.sum(abs(U.conj().T @ op @ U) ** 2 * kernel) for op in inject) / 2

    dJ = 1e-4
    exact0 = resolvent(0.0)
    exact1 = (resolvent(dJ) - resolvent(-dJ)) / (2 * dJ)

    E, S = spin_levels(1.5, aniso, field)
    p, R = populations(E, kT), triple_product(S).real
    strength, occ = np.sum(abs(S) ** 2, axis=0), fermi(orb, kT)
    pred0 = pred1 = 0
    for k in range(3):
        q = np.arange(3) != k

        def particle(x):
            return np.sum((1 - occ[q]) / (x - orb[q]))

        def hole(x):
            return np.sum(occ[q] / (x - orb[q]))

        for i in range(4):
            for f in range(4):
                same, x = float(i == f), orb[k] + E[f] - E[i]
                w2 = strength[i, f] + u**2 * same
                w3 = u * strength[i, f] * (particle(x) + hole(x))
                w3 += v * w2 * (particle(orb[k]) + hole(orb[k]))
                for m in range(4):
                    w3 += R[i, f, m] * (hole(x + E[m] - E[f]) - particle(x + E[i] - E[m]))
                    w3 += same * u * strength[m, i] * (
                        particle(x - E[m] + E[i]) + hole(x + E[m] - E[i]))
                weight = (p[i] * (1 - occ[k]) + p[f] * occ[k]) / (z - x)
                pred0 += weight * w2
                pred1 += weight * 2 * w3
    assert abs(exact0 - pred0) < 1e-9 * abs(exact0)
    assert abs(exact1 - pred1) < 1e-5 * abs(exact1)
    return exact1, pred1


cluster_exact, cluster_formula = cluster_test()

# ---- Test: principal-value integrals and the tip-broadened logarithm ----
for x0 in (0.0, 3.0, 20.0):
    band = 2000.0

    def paired(y):
        return (expit(x0 + y) - expit(x0 - y)) / y

    pv = quad(paired, 0, 80, limit=400, epsabs=1e-10)[0]
    pv += quad(paired, 80, band - x0, limit=400, epsabs=1e-10)[0]
    assert abs(pv - g_log(x0, 1.0, band - x0)) < 1e-6
    direct = tip_average(lambda e: g_log(e, 1.0, band), x0, 1.0)
    assert abs(direct - g_tip(x0, 1.0, band)) < 1e-8

# ---- Example parameters ----
spin, aniso, W, j, u, T = 1.5, 2.0, 200.0, 0.01, 1.0, 2.0
kT = KB * T
levels = spin_levels(spin, aniso)
E, S = levels
p = populations(E, kT)
strength = np.sum(abs(S) ** 2, axis=0)
step = E[-1] - E[0]


# ---- Test: forward and backward rates from explicit spin matrices ----
def rate_current(biases, v):
    e = np.linspace(-25, 25, 2501)
    delta = np.einsum('fi,st->fist', np.eye(4), np.eye(2))
    exchange = np.einsum('afi,ast->fist', S, PAULI)
    A, B = u * delta + exchange, v * delta + exchange
    total = np.zeros(len(biases))
    for i in range(4):
        for f in range(4):
            Adag = A[f, i].conj().T
            fwd = np.full(e.shape, np.trace(Adag @ A[f, i]).real)
            back = fwd.copy()
            for m in range(4):
                t = [np.trace(Adag @ M).real for M in (
                    B[f, m] @ A[m, i], B[m, i] @ A[f, m],
                    A[f, m] @ B[m, i], A[m, i] @ B[f, m])]
                fwd += 2 * j * (t[1] * g_log(e + E[m] - E[f], kT, W)
                                - t[0] * g_log(e + E[i] - E[m], kT, W))
                back += 2 * j * (t[3] * g_log(e + E[m] - E[i], kT, W)
                                 - t[2] * g_log(e + E[f] - E[m], kT, W))
            for n, eV in enumerate(biases):
                tip_in = fermi(e - eV, kT)
                tip_out = fermi(eV - e, kT)
                flow = p[i] * tip_in * fermi(-(e + E[i] - E[f]), kT) * fwd
                flow -= p[i] * fermi(e + E[f] - E[i], kT) * tip_out * back
                total[n] += np.sum(flow) * (e[1] - e[0]) / 2
    return total


dv = 1e-3
for eV in (-4.2, 0.0, 3.7):
    low, mid, high = rate_current([eV - dv, eV, eV + dv], v=0.6)
    ref = conductance(eV, levels, kT, W, j, u).sum()
    assert abs((high - low) / (2 * dv) - ref) < 3e-5 * ref
    if eV == 0.0:
        assert abs(mid) < 1e-9


# ---- Test: closed second-order steps, parity, closed odd part ----
def thermal_step(y):
    if abs(y) < 1e-4:
        return 0.5 + y / 6
    return (1 - (1 + y) * np.exp(-y)) / (1 - np.exp(-y)) ** 2


def odd_part(eV):
    return 2 * j * u * sum(
        p[i] * strength[m, i] * (g_tip(eV + E[m] - E[i], kT, W) - g_tip(eV - E[m] + E[i], kT, W))
        for i in range(4) for m in range(4))


for eV in (1.3, 3.7, 6.1):
    plus, minus = (conductance(s * eV, levels, kT, W, j, u) for s in (1, -1))
    closed = sum((strength[i, f] + u**2 * (i == f))
                 * (p[f] + (p[i] - p[f]) * thermal_step((eV - E[f] + E[i]) / kT))
                 for i in range(4) for f in range(4))
    assert abs(plus[0] - closed) < 1e-8
    assert np.allclose(plus[:2], minus[:2], atol=1e-9)
    assert abs((plus.sum() - minus.sum()) / 2 - odd_part(eV)) < 1e-8

# ---- Test: degenerate spin gives the Kondo enhancement and, in the wide-band limit, no asymmetry ----
free = spectral(np.array([0.0, 0.5, -2.0]), spin_levels(spin, 0.0), kT, W, j, u)
assert np.allclose(free[1], 4 * j * spin * (spin + 1) * g_log(np.array([0.0, 0.5, -2.0]), kT, W))
assert np.allclose(free[2], 0, atol=1e-12)


# ---- Test: logarithmic coefficients at zero bias and on each side of the steps ----
def log_coefficient(center, side, lev, pot):
    e = center + side * np.array([1e-4, 1e-3])
    near, far = spectral(e, lev, 1e-6, W, j, pot).sum(axis=0)
    return (near - far) / np.log(10)


for s_test in (1.5, 2.5):
    lev, n, pot = spin_levels(s_test, aniso), s_test + 0.5, 0.3
    assert abs(log_coefficient(0, 1, lev, pot) - 3 * n**2 * j) < 0.01 * j
    for sign in (1, -1):
        for outside in (1, -1):
            found = log_coefficient(sign * 2 * aniso, sign * outside, lev, pot)
            assert abs(found - j * (n**2 - 1) * (outside / 2 - sign * pot)) < 0.01 * j
    cold = [conductance(0.0, lev, KB * t, W, j, pot).sum() for t in (0.05, 0.1)]
    assert abs((cold[1] - cold[0]) / np.log(2) + 3 * n**2 * j) < 0.01 * j

# ---- Worked example ----
print(f"spin S = {spin}, anisotropy D = {aniso} meV, half band W = {W} meV")
print(f"j = {j}, u = {u}, T = {T} K, kT = {kT:.5f} meV")
print(f"step energy 2D = {step:.3f} meV")
print(f"population of each ground state = {p[0]:.6f}")
print(f"population of each excited state = {p[-1]:.3e}")
print(f"g(0) = {float(g_log(0, kT, W)):.4f}, tip-broadened g(0) = {g_tip(0, kT, W):.4f}")
print(f"tip-broadened g(2D) = {g_tip(step, kT, W):.4f}, ln(W/2D) = {np.log(W / step):.4f}")
print(f"tip-broadened g(4D) = {g_tip(2 * step, kT, W):.4f}")
drop1 = brentq(lambda x: float(g_log(0, 1, 1e3) - g_log(x, 1, 1e3)) - 1, 0.1, 50)
drop2 = brentq(lambda x: g_tip(0, 1, 1e3) - g_tip(x, 1, 1e3) - 1, 0.1, 50)
print(f"energy where g has fallen by 1: {drop1:.3f} kT")
print(f"same after tip broadening: {drop2:.3f} kT = {drop2 * kT:.3f} meV")
print("conductance in units of G0:")
print("V (mV)  second  exchange3  interference3  total")
for eV in (-8, -6, -5, -4, -3, -2, 0, 2, 3, 4, 5, 6, 8):
    part = conductance(float(eV), levels, kT, W, j, u)
    part = part + 0.0
    part[abs(part) < 5e-12] = 0.0
    print(f"{eV:4d}  {part[0]:.4f}  {part[1]:.4f}  {part[2]:+.4f}  {part.sum():.4f}")
zero = conductance(0.0, levels, kT, W, j, u)
print(f"V=0: third order / exchange second order = {zero[1] / (zero[0] - u**2):.4f}")
at_plus = conductance(step, levels, kT, W, j, u).sum()
at_minus = conductance(-step, levels, kT, W, j, u).sum()
print(f"asymmetry (G+ - G-)/(G+ + G-) at 2D = {(at_plus - at_minus) / (at_plus + at_minus):.5f}")
print("zero-bias conductance (G0) against temperature:")
for t in (0.5, 1.0, 2.0, 4.0):
    print(f"T = {t} K: {conductance(0.0, levels, KB * t, W, j, u).sum():.4f}")
print("coefficients of ln(1/distance), from low-temperature spectra (G0):")
print(f"zero bias: {log_coefficient(0, 1, levels, u):.4f}")
print(f"+2D inside: {log_coefficient(step, -1, levels, u):.4f}, "
      f"outside: {log_coefficient(step, 1, levels, u):.4f}")
print(f"-2D inside: {log_coefficient(-step, 1, levels, u):.4f}, "
      f"outside: {log_coefficient(-step, -1, levels, u):.4f}")
tunnel = 1e-6
G0 = 4 * np.pi * const.e**2 / const.hbar * tunnel * 1e9
print(f"T0^2 rho_t rho_s = {tunnel:.0e}: G0 = {G0:.4f} nS")
print(f"zero-bias conductance = {zero.sum() * G0:.3f} nS")
print(f"conductance at +2D = {at_plus * G0:.3f} nS, at -2D = {at_minus * G0:.3f} nS")
print(f"cluster dG/dJ exact:   {cluster_exact.real:.7f} {cluster_exact.imag:+.7f}i")
print(f"cluster dG/dJ formula: {cluster_formula.real:.7f} {cluster_formula.imag:+.7f}i")
print("verified")
```

It prints:

```
spin S = 1.5, anisotropy D = 2.0 meV, half band W = 200.0 meV
j = 0.01, u = 1.0, T = 2.0 K, kT = 0.17235 meV
step energy 2D = 4.000 meV
population of each ground state = 0.500000
population of each excited state = 4.163e-11
g(0) = 7.1822, tip-broadened g(0) = 6.7959
tip-broadened g(2D) = 3.9183, ln(W/2D) = 3.9120
tip-broadened g(4D) = 3.2204
energy where g has fallen by 1: 2.894 kT
same after tip broadening: 4.293 kT = 0.740 meV
conductance in units of G0:
V (mV)  second  exchange3  interference3  total
  -8  4.7500  0.4996  +0.0331  5.2827
  -6  4.7499  0.5509  +0.0491  5.3498
  -5  4.7281  0.5844  +0.0698  5.3822
  -4  4.0000  0.4800  +0.1073  4.5873
  -3  3.2719  0.3781  +0.0622  3.7122
  -2  3.2501  0.4338  +0.0337  3.7177
   0  3.2500  0.6980  +0.0000  3.9480
   2  3.2501  0.4338  -0.0337  3.6503
   3  3.2719  0.3781  -0.0622  3.5879
   4  4.0000  0.4800  -0.1073  4.3727
   5  4.7281  0.5844  -0.0698  5.2427
   6  4.7499  0.5509  -0.0491  5.2517
   8  4.7500  0.4996  -0.0331  5.2165
V=0: third order / exchange second order = 0.3102
asymmetry (G+ - G-)/(G+ + G-) at 2D = -0.02394
zero-bias conductance (G0) against temperature:
T = 0.5 K: 4.1145
T = 1.0 K: 4.0313
T = 2.0 K: 3.9480
T = 4.0 K: 3.8645
coefficients of ln(1/distance), from low-temperature spectra (G0):
zero bias: 0.1200
+2D inside: -0.0450, outside: -0.0150
-2D inside: 0.0150, outside: 0.0450
T0^2 rho_t rho_s = 1e-06: G0 = 3.0588 nS
zero-bias conductance = 12.076 nS
conductance at +2D = 13.375 nS, at -2D = 14.032 nS
cluster dG/dJ exact:   -13.4981398 -12.5872374i
cluster dG/dJ formula: -13.4981409 -12.5872394i
verified
```
